# Steam Loss of Silica from a Flat Plate in Laminar Flow

Hot silica in contact with steam forms a volatile hydroxide,

$$\mathrm{SiO_2(s)+2H_2O(g)\rightleftharpoons Si(OH)_4(g)},$$

which the gas stream carries away. This problem asks how fast a flat silica surface is lost, and how the loss responds to steam pressure, total pressure and gas speed.

A plate of length $L$ lies along a steady laminar stream of speed $v$. The coordinate $x$ runs along the plate from its leading edge and $y$ points into the gas. The total pressure is $P$, the steam partial pressure far from the plate is $p_w$, and the standard pressure is $p^\circ=1$ bar. The gas is ideal, slow compared with sound, and at one temperature $T$. It brings no Si(OH)$_4$ with it. The silica layer persists, Si(OH)$_4$ is the one volatile product, and the gas touching the wall is in equilibrium with the silica. Part (g) examines several of these assumptions.

## (a) The wall concentration

**Find the partial pressure $p_s$ and concentration $c_s$ of Si(OH)$_4$ at the wall. Does the total pressure enter?**

Let the reaction advance by $d\xi$ moles at fixed $T$ and $P$. One mole of silica and two of steam disappear for each mole of hydroxide formed. With $g_i$ the chemical potentials, the Gibbs energy changes by

$$dG=(g_{\rm Si(OH)_4}-2g_{\rm H_2O}-g_{\rm SiO_2})\,d\xi .$$

At equilibrium the bracket vanishes. For an ideal gas $g_i=g_i^\circ+RT\ln(p_i/p^\circ)$, while pure solid silica has $g=g^\circ$. Here the small effect of pressure on the solid is neglected. Therefore

$$\Delta G^\circ+RT\ln\frac{p_s}{p^\circ}-2RT\ln\frac{p_w}{p^\circ}=0,$$

and, with $\Delta G^\circ=\Delta H^\circ-T\Delta S^\circ$,

$$p_s=K\frac{p_w^2}{p^\circ},\qquad K=\exp\left(-\frac{\Delta H^\circ}{RT}+\frac{\Delta S^\circ}{R}\right).$$

The ideal-gas law gives

$$c_s=\frac{p_s}{RT}=\frac{Kp_w^2}{p^\circ RT}.$$

The square comes from the two steam molecules consumed per hydroxide molecule. At fixed $p_w$, the total pressure does not enter. The steam pressure far away has been used at the wall, which requires $p_s\ll p_w$.

## (b) Transport in a denser gas

**At fixed temperature and composition, how do the diffusivity $D$ of Si(OH)$_4$, the viscosity $\mu$ and the kinematic viscosity $\nu=\mu/\rho$ depend on $P$?**

A simple kinetic model suffices for the powers of $P$. Let a molecule of speed $s$ make straight flights in random directions, with exponentially distributed lengths of mean $\lambda$. The mean square length of a flight is $2\lambda^2$, of which one third belongs to the $y$ direction. In time $t$ there are $st/\lambda$ flights, so

$$\langle y^2\rangle=\frac{st}{\lambda}\,\frac{2\lambda^2}{3}=2Dt,\qquad D=\frac{s\lambda}{3}.$$

For viscosity, let the gas velocity $u$ vary with $y$. A molecule of mass $m$ crossing $y=0$ at angle $\vartheta$ to the $y$ axis last collided at $y=-\ell\cos\vartheta$ and carries the momentum $m(u-\ell\cos\vartheta\,du/dy)$ of that layer. Averaging over directions, with $n$ molecules per volume, gives the momentum flux

$$-nms\lambda\langle\cos^2\vartheta\rangle\frac{du}{dy}
=-\frac{nms\lambda}{3}\frac{du}{dy},\qquad \mu=\frac{nms\lambda}{3}.$$

In a dilute gas the collision rate is proportional to $n$, so $\lambda\propto1/n\propto1/P$. Thus $D\propto1/P$, whereas $\mu$ is independent of $P$: more carriers cross the plane, but each brings momentum from a nearer layer. More detailed scattering laws alter the numerical factors, not these powers, as long as collisions are binary.

Write $D=D_1p^\circ/P$, where $D_1$ is the diffusivity at 1 bar. With mean molar mass $M$, the density is $\rho=PM/(RT)$, and

$$\nu=\frac{\mu RT}{PM}.$$

Both $\nu$ and $D$ vary as $1/P$. Their ratio, the Schmidt number $\mathrm{Sc}=\nu/D$, is independent of pressure.

## (c) Similarity equations

**Write the boundary-layer equations and reduce them to ordinary differential equations.**

Let $u$ and $w$ be the gas velocities along $x$ and $y$, and $c$ the hydroxide concentration. Diffusion across a layer of thickness $\delta$ balances flow along the plate when $\nu/\delta^2\sim v/L$. Hence $(\delta/L)^2\sim1/\mathrm{Re}$, with $\mathrm{Re}=vL/\nu$. For $\mathrm{Re}\gg1$, diffusion along $x$ is smaller than diffusion along $y$ by this factor and is dropped. The outer stream is uniform, so there is no pressure gradient along the plate. This leaves

$$u_x+w_y=0,\quad uu_x+wu_y=\nu u_{yy},\quad uc_x+wc_y=Dc_{yy}.$$

At the wall $u=w=0$ and $c=c_s$; far away $u=v$ and $c=0$. Setting $w=0$ neglects the net flow caused by the reaction, which is justified because the product is very dilute.

The balance above suggests the variable and stream function

$$\eta=y\sqrt{\frac{v}{\nu x}},\qquad \psi=\sqrt{\nu vx}\,f(\eta).$$

Taking $u=\psi_y$ and $w=-\psi_x$ satisfies continuity. Since $\eta_x=-\eta/(2x)$,

$$u=vf',\qquad w=\frac12\sqrt{\frac{\nu v}{x}}\,(\eta f'-f).$$

The terms of the momentum equation are

$$uu_x=-\frac{v^2}{2x}\eta f'f'',\quad
wu_y=\frac{v^2}{2x}(\eta f'-f)f'',\quad
\nu u_{yy}=\frac{v^2}{x}f'''.$$

The terms containing $\eta$ cancel, leaving

$$f'''+\tfrac12ff''=0,\qquad f(0)=f'(0)=0,\quad f'(\infty)=1.$$

For $c=c_s\theta(\eta)$ the same cancellation gives

$$-\frac{vc_s}{2x}f\theta'=\frac{Dvc_s}{\nu x}\theta''.$$

Multiplication by $\nu x/(Dvc_s)$ yields

$$\theta''+\tfrac12\mathrm{Sc}\,f\theta'=0,\qquad \theta(0)=1,\quad\theta(\infty)=0.$$

Pressure and speed have disappeared from both equations except through Sc, which depends on neither.

## (d) The mean flux

**Find the mean molar loss $J$ per area and time, and evaluate its dependence on Sc near $\mathrm{Sc}=1$ and for large Sc.**

The concentration equation is first order in $\theta'$. With $F(\eta)=\int_0^\eta f\,d\eta'$ and $G=-\theta'(0)$,

$$\theta'=-G\exp\left[-\tfrac12\mathrm{Sc}\,F(\eta)\right].$$

Since $\theta$ falls from 1 to 0, the integral of $\theta'$ is $-1$, so

$$G(\mathrm{Sc})=\left\{\int_0^\infty
\exp\left[-\tfrac12\mathrm{Sc}\,F(\eta)\right]d\eta\right\}^{-1}.$$

The local outward flux is

$$j(x)=-Dc_y\big|_{y=0}=GDc_s\sqrt{\frac{v}{\nu x}}.$$

Because $L^{-1}\int_0^Lx^{-1/2}dx=2L^{-1/2}$, the plate average is

$$J=2GDc_s\sqrt{\frac{v}{\nu L}}
=2G\sqrt{\mathrm{Re}}\,\frac{Dc_s}{L}.$$

The flux at the trailing edge is half the mean. The flux at the leading edge diverges in this model, but integrably; the boundary-layer equations fail there, where $vx/\nu$ is not large.

At $\mathrm{Sc}=1$, the momentum equation gives $f''=f''(0)e^{-F/2}$. Since $\int_0^\infty f''d\eta=1$, it follows that $G(1)=f''(0)$. Numerical integration of the equation for $f$ gives $f''(0)=0.332$.

For large Sc the concentration layer is thin and lies where $f\simeq a\eta^2/2$, with $a=f''(0)$. Then $F\simeq a\eta^3/6$. Setting $b=a\,\mathrm{Sc}/12$ and $t=b\eta^3$,

$$\int_0^\infty e^{-b\eta^3}d\eta
=\frac{b^{-1/3}}3\int_0^\infty t^{-2/3}e^{-t}dt
=b^{-1/3}\Gamma(4/3),$$

and therefore

$$G\to\frac{(a/12)^{1/3}}{\Gamma(4/3)}\mathrm{Sc}^{1/3}
=0.339\,\mathrm{Sc}^{1/3}.$$

The coefficients 0.332 at $\mathrm{Sc}=1$ and 0.339 at large Sc are close. This suggests the approximation $2G\simeq0.664\,\mathrm{Sc}^{1/3}$ for Sc near 1 and above. At $\mathrm{Sc}=0.6$, 1, 1.5 and 3 it differs from the numerically integrated $2G$ by at most 1.3 % of the latter.

## (e) The scaling law

**Combine the results. How does $J$ vary with $p_w$, $v$ and $P$? What changes if the steam fraction, rather than the steam pressure, is held fixed?**

Substitution of $D$, $c_s$ and $\nu$ gives

$$J=2G\left(\frac{D_1p^\circ}{P}\right)
\left(\frac{Kp_w^2}{p^\circ RT}\right)
\sqrt{\frac{vPM}{\mu RTL}}.$$

The standard pressure cancels, and $P^{-1}P^{1/2}=P^{-1/2}$. Hence

$$\boxed{J=C\,p_w^2\sqrt{\frac vP}},\qquad
C=\frac{2GD_1K}{RT}\sqrt{\frac{M}{\mu RTL}}.$$

The square root covers the whole quotient $v/P$. The factor $C$ depends on temperature, plate length and gas composition, but not on $v$ or $P$.

Raising $P$ at fixed $p_w$ has two opposed effects. The boundary layer thins as $P^{-1/2}$, which favours loss, but diffusion slows as $P^{-1}$. Slower diffusion wins, and the loss falls as $P^{-1/2}$. Raising $v$ only thins the layer, hence the factor $v^{1/2}$.

If a gas of fixed steam fraction $X=p_w/P$ is compressed, the steam pressure rises too:

$$J=CX^2P^{3/2}v^{1/2}.$$

Compression then increases the loss. Doubling $P$ multiplies it by $2^{3/2}\simeq2.8$ at fixed $X$, but by $2^{-1/2}\simeq0.71$ at fixed $p_w$. The speed is held fixed in both comparisons.

There is a caveat. At constant $X$, the composition and hence $C$ are constant. Changing $p_w$ at constant $P$, or $P$ at constant $p_w$, changes the composition, so the powers 2 and $-1/2$ then neglect a change in $C$. Part (g) estimates it.

## (f) A combustor-like example

**Estimate the loss for $T=1500$ K, $P=10$ bar, $p_w=1$ bar, $v=20$ m/s and $L=5$ cm. Use the rough values $\Delta H^\circ=55$ kJ/mol, $\Delta S^\circ=-67$ J/(mol K), $\mu=5.5\times10^{-5}$ Pa s and $D_1=2.0$ cm$^2$/s. The mean molar mass is 27.9 g/mol, from 10 % steam at 18 g/mol and 90 % dry gas at 29 g/mol.**

The equilibrium constant is

$$K=\exp\left(-\frac{55000}{8.3145\times1500}-\frac{67}{8.3145}\right)
=3.85\times10^{-6}.$$

At 1 bar of steam, $p_s=3.85\times10^{-6}$ bar and $c_s=3.08\times10^{-5}$ mol/m$^3$. The gas density is 2.24 kg/m$^3$, so $\nu=2.46\times10^{-5}$ m$^2$/s. At 10 bar, $D=2.0\times10^{-5}$ m$^2$/s. Thus

$$\mathrm{Re}=\frac{20\times0.05}{2.46\times10^{-5}}
\simeq4.07\times10^4,\qquad \mathrm{Sc}\simeq1.23.$$

Numerical integration gives $G=0.357$. The mean transfer speed $h=J/c_s$ is

$$h=2(0.357)\sqrt{4.07\times10^4}\,
\frac{2.0\times10^{-5}}{0.05}=0.0576\ \mathrm{m/s},$$

and $J=hc_s=1.78\times10^{-6}$ mol/(m$^2$ s). Each mole of hydroxide removes one mole of silica, 60.1 g. Multiplication by this mass and by 3600 s/h gives 0.384 g/(m$^2$ h), or

$$0.038\ \mathrm{mg/(cm^2\,h)}.$$

For a silica density of 2.2 g/cm$^3$ this is a recession of 0.17 µm/h. It measures silica removed; a scale that is also growing by oxidation thins more slowly or may thicken.

These conditions resemble, roughly, those at a silica-forming silicon carbide part in a fuel-lean gas-turbine combustor (in fuel-rich gas other volatile species, such as SiO, can matter): about ten bar, about a tenth steam, and surfaces well above 1000 °C. Gas speeds in engines can be considerably higher than 20 m/s. The gas is also usually hotter than the part, whereas the example uses one temperature for both; in such a case $K$ must be evaluated at the wall temperature. A real part also departs from a smooth plate in an undisturbed laminar stream; turbulence is the departure sized first below.

The result is sensitive to the thermochemistry. Lowering $\Delta H^\circ$ by 3 kJ/mol, with $\Delta S^\circ$ fixed, multiplies $K$ and the loss by 1.27. A wall 50 K hotter multiplies $K$ by 1.15. The absolute loss is therefore an estimate, although neither change alters the powers of $p_w$, $v$ and $P$.

## (g) Where the law fails

**Estimate how turbulence, slow surface reaction, a second hydroxide and changing gas composition affect the result. Does the law apply to a slow laboratory tube flow?**

*Turbulence.* A customary empirical relation for a plate with a turbulent layer from its leading edge is

$$J_t=0.037\,\mathrm{Re}^{0.8}\mathrm{Sc}^{1/3}\frac{Dc_s}{L}.$$

For the example it gives $J_t/J=1.34$, but only as an extrapolation: the relation is meant for larger Re, and the layer on so short a plate is probably too thin to sustain full turbulence. Since $\mathrm{Re}\propto Pv$ and $D\propto1/P$, the scaling becomes $J_t\propto p_w^2v^{0.8}P^{-0.2}$. With the rough criterion $\mathrm{Re}=5\times10^5$ for transition in a quiet stream, the plate would have to be 61 cm long. A disturbed combustor flow can become turbulent earlier.

*Slow surface reaction.* Let the actual wall concentration be $c_0<c_s$, and let the surface supply the flux $k(c_s-c_0)$. Equating this to the flux $hc_0$ carried off gives

$$J=\frac{hc_s}{1+h/k}.$$

A 10 % reduction requires $h/k=1/9$, or $k=9h$. If a fraction $\alpha$ of the Si(OH)$_4$ molecules striking the wall react back, kinetic theory gives $k=\alpha\sqrt{RT/(2\pi M_s)}$, with $M_s=96.1$ g/mol. Using the plate-average $h$, the 10 % reduction occurs at $\alpha\simeq0.004$. For much smaller $\alpha$ the surface controls the loss, and the dependence on gas speed disappears.

*A second hydroxide.* The reaction $\mathrm{SiO_2+H_2O\rightleftharpoons SiO(OH)_2}$ gives a wall pressure proportional to $p_w$. If this species carries a fraction $\phi$ of the silicon loss, the local steam exponent is

$$\frac{d\ln J}{d\ln p_w}=2(1-\phi)+\phi=2-\phi.$$

An assumed share of 5 % lowers it to 1.95. The share grows as steam pressure falls, because the two losses scale with different powers of $p_w$.

*Changing composition.* With $G\propto\mathrm{Sc}^{1/3}$, the transfer speed varies as

$$h\propto\left(\frac{\mu}{\rho D}\right)^{1/3}
\left(\frac{\rho}{\mu}\right)^{1/2}D
=\rho^{1/6}\mu^{-1/6}D^{2/3}.$$

Suppose steam and dry gas have equal viscosities and equal collision sizes with Si(OH)$_4$. The diffusivity then varies inversely as the square root of the reduced mass, and is $r=1.21$ times larger in steam than in dry gas. Mixing the diffusion resistances gives $1/D\propto1-X+X/r$. At $X=0.1$ and fixed $P$, the derivatives $d\ln M/d\ln X$ and $d\ln D/d\ln X$ are $-0.039$ and $+0.018$. The steam exponent is therefore

$$2-\frac{0.039}{6}+\frac{2(0.018)}3\simeq2.005.$$

Since $X=p_w/P$, the exponent of $P$ at fixed $p_w$ shifts by the opposite amount, from $-0.5$ to about $-0.505$. Within this estimate, the caveat of part (e) has little effect at 10 % steam. The shift grows with the steam fraction: the same assumptions give a steam exponent of about 2.04 at $X=0.9$, and unequal collision sizes or viscosities can enlarge it further.

*Steam depletion.* Two steam molecules must reach the wall for each hydroxide molecule leaving. Because steam diffuses faster, its fractional depletion at the wall is below about $2p_s/p_w=7.7\times10^{-6}$, which is negligible here.

*Slow tube flow.* Consider a 1 cm sample at 1 bar total pressure in gas moving at 0.04 m/s, with the same temperature, viscosity and molar mass. Then $\nu=2.46\times10^{-4}$ m$^2$/s and $\mathrm{Re}\simeq1.6$. Even the thickness scale $L/\sqrt{\mathrm{Re}}$ is about 0.8 of the sample length, and the full layer would be several times thicker, so the thin-layer derivation does not apply. It therefore gives no justification for carrying a loss measured in such a flow to combustor conditions by the factor $\sqrt{v/P}$ alone, even if the wall equilibrium is the same.

Numerical values quoted here were computed with a short program.
